# Second-Order Energy of a Crystal under Monochromatic Perturbations: a program that tests the result

```python
# Result under test: for a periodic crystal the mixed second derivative
# B(q,q') of the total energy vanishes unless q+q' is a reciprocal lattice
# vector, and the second-order energy is a Hermitian form in the q amplitude:
#   E2 = A^dagger K(q) A       for v = w + w*, w = sum_a A_a phi_a, 2q != G
#   E2 = (1/2) c^dagger K(q) c for v = sum_a c_a phi_a,             2q  = G
# Symbols: A, c amplitudes (eV); phi_a plane waves of Bloch wavevector q;
# K second-derivative matrix (1/eV); G reciprocal lattice vector.
# Wavevectors are labelled by integers J: k = 2 pi J / (cells * a).
# One side: finite differences of self-consistent supercell total energies.
# Other side: linear response in one primitive cell, coupling k and k+q.
import numpy as np
from scipy import constants as const

cells, points, a = 6, 12, 3.0            # cells, grid points per cell, angstrom
total = cells * points
dx = a / points
x = np.arange(total) * dx
k_unit = 2 * np.pi / (cells * a)
kinetic_factor = const.hbar**2 / (2 * const.m_e) / const.e * 1e20  # eV A^2
hartree = const.physical_constants['Hartree energy in eV'][0]
V1, V2 = 8.0, 3.0                        # lattice potential, eV
W, screening = 6.0, 0.5                  # repulsion eV A, range A
C = 1.0                                  # local term -C n^(3/2), eV A^(1/2)

k_grid = 2 * np.pi * np.fft.fftfreq(total, dx)
kinetic_k = kinetic_factor * k_grid**2
repulsion_k = W / (1 + (screening * k_grid)**2)
v_lattice = (-V1 * np.cos(2 * np.pi * x / a)
             + V2 * np.sin(4 * np.pi * x / a))


def fourier_operator(values):
    """Grid matrix of an operator that is diagonal in Fourier space."""
    identity = np.eye(len(values))
    return np.fft.ifft(values[:, None] * np.fft.fft(identity, axis=0), axis=0)


T = fourier_operator(kinetic_k).real
R = fourier_operator(repulsion_k).real


def solve_ground_state(v_ext, density):
    """Self-consistent total energy (eV) and density (1/A) of the supercell."""
    for _ in range(500):
        v_eff = v_ext + R @ density - 1.5 * C * np.sqrt(density)
        orbitals = np.linalg.eigh(T + np.diag(v_eff))[1][:, :cells]
        new = 2 * np.sum(orbitals**2, axis=1) / dx
        if np.max(np.abs(new - density)) < 1e-8:
            energy = (2 * np.sum(orbitals * (T @ orbitals))
                      + dx * np.sum(v_ext * new)
                      + 0.5 * dx * new @ (R @ new)
                      - C * dx * np.sum(new**1.5))
            return energy, new
        density = density + 0.7 * (new - density)
    raise RuntimeError('self-consistency not reached')


E0, n0 = solve_ground_state(v_lattice, np.full(total, 2 / a))


def energy_with(v):
    return solve_ground_state(v_lattice + v, n0)[0]


def mixed_derivative(f, g, v_base, n_base, h=0.005):
    """Second derivative of the energy along two real potentials f and g."""
    value = 0.0
    for s in (1, -1):
        for t in (1, -1):
            v = v_base + h * (s * f + t * g)
            value += s * t * solve_ground_state(v, n_base)[0]
    return value / (4 * h * h)


def second_order_energy(v, step=0.02):
    """Coefficient of step^2 in the supercell energy, in eV."""
    return (energy_with(step * v) + energy_with(-step * v)
            - 2 * E0) / (2 * step**2)


def wave(J):
    return np.exp(1j * k_unit * J * x)


# ---- primitive-cell linear response ----
n_cell = n0[:points]
v_cell = (v_lattice + R @ n0 - 1.5 * C * np.sqrt(n0))[:points]
x_cell = x[:points]


def bloch_operator(values, J):
    return fourier_operator(values[(J + cells * np.arange(points)) % total])


def bloch_hamiltonian(J):
    return bloch_operator(kinetic_k, J) + np.diag(v_cell)


def response_matrix(J, waves):
    """K per cell (1/eV) for plane waves all equivalent to Bloch label J."""
    identity = np.eye(points)
    chi0 = np.zeros((points, points), complex)
    for j in range(cells):
        levels, states = np.linalg.eigh(bloch_hamiltonian(j))
        u = states[:, 0]
        h_shifted = bloch_hamiltonian(j + J)
        filled = np.linalg.eigh(h_shifted)[1][:, 0]
        p_filled = np.outer(filled, filled.conj())
        operator = h_shifted - levels[0] * identity + 30.0 * p_filled
        first_order = -np.linalg.solve(operator,
                                       (identity - p_filled) @ np.diag(u))
        chi0 += 4 / (cells * dx) * u.conj()[:, None] * first_order
    kernel = bloch_operator(repulsion_k, J) - np.diag(0.75 * C / np.sqrt(n_cell))
    patterns = np.array([np.exp(1j * k_unit * (L - J) * x_cell)
                         for L in waves]).T
    density_1 = np.linalg.solve(identity - chi0 @ kernel, chi0 @ patterns)
    return dx * patterns.conj().T @ density_1


# The unperturbed state is periodic, gapped and reproduced by Bloch states.
bands = [np.linalg.eigh(bloch_hamiltonian(j)) for j in range(cells)]
gap = min(b[0][1] for b in bands) - max(b[0][0] for b in bands)
n_bloch = sum(2 * np.abs(b[1][:, 0])**2 for b in bands) / (cells * dx)
assert gap > 1.0
assert np.max(np.abs(n0.reshape(cells, points) - n_bloch)) < 1e-6

# First-order energy of a wave that is not lattice periodic.
f = wave(1).real
first_order_energy = (energy_with(0.005 * f) - energy_with(-0.005 * f)) / 0.01
assert abs(first_order_energy) < 1e-6

# Selection rule from total energies alone.
labels = [1, 2, 3, 5]
real_functions = [part for J in labels for part in (wave(J).real, wave(J).imag)]
size = len(real_functions)
hessian = np.zeros((size, size))
for i in range(size):
    for j in range(i, size):
        hessian[i, j] = hessian[j, i] = mixed_derivative(
            real_functions[i], real_functions[j], v_lattice, n0)
signed = [s * J for J in labels for s in (1, -1)]
coefficients = np.zeros((size, size), complex)
for column, J in enumerate(signed):
    row = 2 * labels.index(abs(J))
    coefficients[row, column] = 1
    coefficients[row + 1, column] = 1j * np.sign(J)
B = coefficients.T @ hessian @ coefficients / cells
allowed = np.array([[(J + L) % cells == 0 for L in signed] for J in signed])
largest_forbidden = np.max(np.abs(B[~allowed]))
smallest_allowed = np.min(np.abs(B[allowed]))
largest_allowed = np.max(np.abs(B[allowed]))
assert largest_forbidden < 1e-4 * largest_allowed
assert smallest_allowed > 100 * largest_forbidden


def B_of(J, L):
    return B[signed.index(J), signed.index(L)]


# Altering one cell removes the periodicity and the selection rule with it.
v_defect = v_lattice + 2.0 * np.exp(-((x - 1.0) / 0.5)**2)
n_defect = solve_ground_state(v_defect, n0)[1]
c5, s5 = wave(5).real, wave(5).imag
B_defect = (mixed_derivative(c5, c5, v_defect, n_defect)
            - mixed_derivative(s5, s5, v_defect, n_defect)
            + 2j * mixed_derivative(c5, s5, v_defect, n_defect)) / cells
assert abs(B_defect) > 20 * largest_forbidden

# Matrix K: linear response against total-energy derivatives.
waves_q = [1, 1 - cells]
K = response_matrix(1, waves_q)
K_energy = np.array([[B_of(-J, L) for L in waves_q] for J in waves_q])
matrix_error = np.max(np.abs(K - K_energy))
assert matrix_error < 1e-4 * np.max(np.abs(K))
hermiticity_error = np.max(np.abs(K - K.conj().T))
assert hermiticity_error < 1e-6 * np.max(np.abs(K))
K_minus = response_matrix(-1, [-J for J in waves_q])
assert np.max(np.abs(K_minus - K.conj())) < 1e-6 * np.max(np.abs(K))
eigenvalues = np.linalg.eigvalsh(K)
assert eigenvalues[-1] < 0

# Energy of a perturbation with two complex amplitudes.
A = np.array([0.5, 0.3 * np.exp(0.8j)])
v_q = 2 * np.real(A[0] * wave(waves_q[0]) + A[1] * wave(waves_q[1]))
E2_form = np.real(A.conj() @ K @ A)
E2_direct = second_order_energy(v_q) / cells
assert abs(E2_form - E2_direct) < 1e-4 * abs(E2_form)
full_change = (energy_with(v_q) - E0) / cells
half_change = (energy_with(0.5 * v_q) - E0) / cells
assert abs(half_change / 0.25 - E2_form) < abs(full_change - E2_form)

# Phase dependence: absent at a generic q, present at the zone boundary.
K_edge = response_matrix(3, [3, -3])
amplitude = 0.5
phase_rows = []
for degrees in (0, 45, 90):
    factor = amplitude * np.exp(1j * np.radians(degrees))
    generic = second_order_energy(2 * np.real(factor * wave(1))) / cells
    edge = second_order_energy(2 * np.real(factor * wave(3))) / cells
    c = np.array([factor, np.conj(factor)])
    edge_form = 0.5 * np.real(c.conj() @ K_edge @ c)
    split_form = (amplitude**2 * K_edge[0, 0].real
                  + np.real(factor**2 * B_of(3, 3)))
    generic_form = amplitude**2 * K[0, 0].real
    assert abs(generic - generic_form) < 1e-4 * abs(generic_form)
    assert abs(edge - edge_form) < 1e-4 * amplitude**2 * abs(K_edge[0, 0])
    assert abs(edge - split_form) < 1e-3 * amplitude**2 * abs(K_edge[0, 0])
    phase_rows.append((degrees, generic, edge, edge_form))
edge_values = [row[2] for row in phase_rows]
assert max(edge_values) - min(edge_values) > 0.05 * abs(np.mean(edge_values))

# Different wavevector pairs contribute additively.
K_two = response_matrix(2, [2])
v_sum = v_q + 2 * 0.4 * wave(2).real + 2 * amplitude * wave(3).real
sum_form = E2_form + 0.4**2 * K_two[0, 0].real + phase_rows[0][3]
sum_direct = second_order_energy(v_sum) / cells
assert abs(sum_form - sum_direct) < 1e-3 * abs(sum_form)


def show(z):
    return f'{z.real:+.6f} {z.imag:+.6f}i'


print(f'cells {cells}, grid points per cell {points}, a = {a:.1f} angstrom')
print(f'lattice potential V1 = {V1:.1f} eV, V2 = {V2:.1f} eV')
print(f'repulsion W = {W:.1f} eV angstrom, range {screening:.1f} angstrom')
print(f'local term C = {C:.1f} eV angstrom^(1/2)')
print(f'hbar^2/(2m) = {kinetic_factor:.5f} eV angstrom^2')
print(f'wavevector unit (J=1) = {k_unit:.5f} 1/angstrom')
print(f'reciprocal vector G (J=6) = {cells * k_unit:.5f} 1/angstrom')
print(f'gap on the k mesh = {gap:.4f} eV')
print(f'density min, max = {n0.min():.4f}, {n0.max():.4f} 1/angstrom')
print(f'|dE/dlambda| for cos, J=1: {abs(first_order_energy):.1e} (eV per eV)')
print('B per cell from total energies, 1/eV:')
for J, L in ((1, -1), (1, 5), (3, 3), (1, 1), (1, 2), (2, 5), (5, 5)):
    kind = 'allowed' if (J + L) % cells == 0 else 'forbidden'
    print(f'  J={J:+d}, J\'={L:+d}: |B| = {abs(B_of(J, L)):.7f} {kind}')
print(f'largest forbidden |B| = {largest_forbidden:.1e} 1/eV')
print(f'smallest allowed |B| = {smallest_allowed:.5f} 1/eV')
print(f'one cell altered, J=J\'=5: |B| = {abs(B_defect):.5f} 1/eV')
print('K per cell, waves J=1 and J=-5, linear response, 1/eV:')
print(f'  K11 = {show(K[0, 0])}')
print(f'  K12 = {show(K[0, 1])}')
print(f'  K21 = {show(K[1, 0])}')
print(f'  K22 = {show(K[1, 1])}')
print(f'largest difference from total energies = {matrix_error:.1e} 1/eV')
print(f'largest |K - K^dagger| = {hermiticity_error:.1e} 1/eV')
print(f'eigenvalues of K = {eigenvalues[0]:.6f}, {eigenvalues[1]:.6f} 1/eV')
print(f'A1 = {show(A[0])} eV')
print(f'A2 = {show(A[1])} eV')
print(f'E2 per cell, Hermitian form = {E2_form:.6f} eV')
print(f'E2 per cell, total energies = {E2_direct:.6f} eV')
print(f'E2 per cell, converted = {E2_form / hartree:.8f} hartree')
print(f'full energy change per cell = {full_change:.6f} eV')
print(f'4 x change at half amplitude = {4 * half_change:.6f} eV')
print(f'single wave, |A| = {amplitude:.1f} eV, E2 per cell in eV:')
print('  phase(deg)  J=1 direct  J=3 direct  J=3 form')
for degrees, generic, edge, edge_form in phase_rows:
    print(f'  {degrees:3d}  {generic:.6f}  {edge:.6f}  {edge_form:.6f}')
print(f'J=3: K11 = {K_edge[0, 0].real:.6f} 1/eV')
print(f'J=3: M = B(3,3) = {show(B_of(3, 3))} 1/eV')
print('J=1, 2, 3 together (0.4 eV at J=2, 0.5 eV at J=3):')
print(f'  sum of forms = {sum_form:.6f} eV per cell')
print(f'  second-order term from small-step total energies = {sum_direct:.6f} eV per cell')
print('tests ok')
```

Output:

```
cells 6, grid points per cell 12, a = 3.0 angstrom
lattice potential V1 = 8.0 eV, V2 = 3.0 eV
repulsion W = 6.0 eV angstrom, range 0.5 angstrom
local term C = 1.0 eV angstrom^(1/2)
hbar^2/(2m) = 3.80998 eV angstrom^2
wavevector unit (J=1) = 0.34907 1/angstrom
reciprocal vector G (J=6) = 2.09440 1/angstrom
gap on the k mesh = 6.7721 eV
density min, max = 0.1505, 1.3604 1/angstrom
|dE/dlambda| for cos, J=1: 1.1e-12 (eV per eV)
B per cell from total energies, 1/eV:
  J=+1, J'=-1: |B| = 0.0213273 allowed
  J=+1, J'=+5: |B| = 0.0351186 allowed
  J=+3, J'=+3: |B| = 0.0550638 allowed
  J=+1, J'=+1: |B| = 0.0000000 forbidden
  J=+1, J'=+2: |B| = 0.0000000 forbidden
  J=+2, J'=+5: |B| = 0.0000000 forbidden
  J=+5, J'=+5: |B| = 0.0000000 forbidden
largest forbidden |B| = 3.2e-09 1/eV
smallest allowed |B| = 0.02133 1/eV
one cell altered, J=J'=5: |B| = 0.00207 1/eV
K per cell, waves J=1 and J=-5, linear response, 1/eV:
  K11 = -0.021327 -0.000000i
  K12 = +0.035112 -0.000692i
  K21 = +0.035112 +0.000692i
  K22 = -0.158019 +0.000000i
largest difference from total energies = 7.0e-09 1/eV
largest |K - K^dagger| = 1.0e-16 1/eV
eigenvalues of K = -0.166513, -0.012833 1/eV
A1 = +0.500000 +0.000000i eV
A2 = +0.209012 +0.215207i eV
E2 per cell, Hermitian form = -0.012066 eV
E2 per cell, total energies = -0.012066 eV
E2 per cell, converted = -0.00044341 hartree
full energy change per cell = -0.012118 eV
4 x change at half amplitude = -0.012079 eV
single wave, |A| = 0.5 eV, E2 per cell in eV:
  phase(deg)  J=1 direct  J=3 direct  J=3 form
    0  -0.005332  -0.010813  -0.010813
   45  -0.005332  -0.024898  -0.024898
   90  -0.005332  -0.038338  -0.038338
J=3: K11 = -0.098303 1/eV
J=3: M = B(3,3) = +0.055049 +0.001291i 1/eV
J=1, 2, 3 together (0.4 eV at J=2, 0.5 eV at J=3):
  sum of forms = -0.032725 eV per cell
  second-order term from small-step total energies = -0.032725 eV per cell
tests ok
```
